# How a Small Mask Change Moves a Constant-Threshold Printed Contour: test program

```python
# Result under test: a small mask change moves the contour I = T along its
# outward unit normal n by s = -(intensity change)/(n . grad I), to first order.
# I: intensity relative to the clear field; T: fixed print threshold.
# M: mask Fourier coefficients; W: imaging matrix after summing over the source.
# Lengths are in nm at wafer scale. Positive s means out of the printed feature.
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

wavelength, aperture, fill = 193.0, 0.75, 0.5
pitch, hole, edge_move, reduction = 400.0, 160.0, 2.0, 4.0
half = hole / 2
resist_index, blur_length, defocus_length = 1.7, 15.0, 100.0
layer_width, resist_thickness, contrast = 5.0, 200.0, 6.0
dose_mj_cm2, absorbed_fraction = 20.0, 0.2

order = np.arange(-3, 4)
fx, fy = [a.ravel() / pitch for a in np.meshgrid(order, order, indexing="ij")]
cutoff = aperture / wavelength


def source_points(n):
    g = (np.arange(n) + 0.5) * 2 / n - 1
    x, y = np.meshgrid(g, g, indexing="ij")
    keep = x**2 + y**2 <= 1
    return fill * cutoff * x[keep], fill * cutoff * y[keep]


def imaging_matrix(n=20, vector=False, blur=0.0, defocus=0.0):
    qx, qy = source_points(n)
    ux, uy = fx + qx[:, None], fy + qy[:, None]
    f = np.hypot(ux, uy)
    axial = np.sqrt(np.maximum(wavelength**-2 - f**2, 0))
    pupil = (f <= cutoff) * np.exp(2j * np.pi * defocus * axial)
    parts = [np.ones_like(f)]
    if vector:
        phi = np.arctan2(uy, ux)
        c, s = np.cos(phi), np.sin(phi)
        st = np.minimum(wavelength * f / resist_index, 1)
        ct = np.sqrt(1 - st**2)
        # Three field components for each of two input polarizations.
        parts = [s*s + c*c*ct, -s*c + c*s*ct, -c*st,
                 -s*c + s*c*ct, c*c + s*s*ct, -s*st]
        parts = [p / np.sqrt(2) for p in parts]
    W = sum((pupil * p).T @ (pupil * p).conj() for p in parts) / len(qx)
    distance2 = (fx[:, None] - fx)**2 + (fy[:, None] - fy)**2
    return W * np.exp(-2 * np.pi**2 * blur**2 * distance2)


def rectangle(x1, x2, y1, y2):
    def side(f, a, b):
        return (b-a)/pitch*np.sinc(f*(b-a))*np.exp(-1j*np.pi*f*(a+b))
    return side(fx, x1, x2) * side(fy, y1, y2)


def moved(d):
    return rectangle(-half, half + d, -half, half)


def waves(r):
    return np.exp(2j * np.pi * (fx * r[0] + fy * r[1]))


def intensity(r, M, W):
    a = M * waves(r)
    return (a @ W @ a.conj()).real


def linear_change(r, M, dM, W):
    e = waves(r)
    return 2 * ((dM * e) @ W @ (M * e).conj()).real


def gradient(r, M, W):
    return np.array([linear_change(r, M, 2j*np.pi*f*M, W) for f in (fx, fy)])


def contour_point(angle, M, T, W):
    u = np.array([np.cos(angle), np.sin(angle)])
    return u * brentq(lambda q: intensity(q*u, M, W) - T, 20, 150)


def outward_normal(r, M, W):
    # Orientation is fixed geometrically: the feature surrounds the origin.
    g = gradient(r, M, W)
    n = g / np.linalg.norm(g)
    return n if n @ r > 0 else -n


def displacement(r, n, M, T, W):
    return brentq(lambda s: intensity(r + s*n, M, W) - T, -15, 15, xtol=1e-12)


W = imaging_matrix()
base = moved(0)
clear = ((fx == 0) & (fy == 0)).astype(float)
edge, xhat = np.array([half, 0.0]), np.array([1.0, 0.0])
T = intensity(edge, base, W)
line_source = (np.exp(-2j*np.pi*fx*half) / pitch
               * hole/pitch*np.sinc(fy*hole))

# Direct source sum with a pixelated mask checks the matrix image.
x = -pitch/2 + 0.5 + np.arange(int(pitch))
X, Y = np.meshgrid(x, x, indexing="ij")
pixels = (X > -half) & (X < half + edge_move) & (abs(Y) < half)
xp, yp = X[pixels], Y[pixels]
pixel_M = np.array([np.exp(-2j*np.pi*(a*xp+b*yp)).sum()/pitch**2
                    for a, b in zip(fx, fy)])
probe = np.array([63.0, 41.0])
direct = 0.0
qx, qy = source_points(20)
for a, b in zip(qx, qy):
    passed = np.hypot(fx+a, fy+b) <= cutoff
    direct += abs(np.sum((pixel_M*waves(probe))[passed]))**2 / len(qx)
assert abs(direct - intensity(probe, moved(edge_move), W)) < 1e-3
assert abs(intensity(probe, clear, W) - 1) < 1e-12
assert abs(intensity(probe, clear, imaging_matrix(vector=True)) - 1) < 1e-12

# Analytic derivatives against differences of complete images.
h = 0.01
for j, u in enumerate(np.eye(2)):
    fd = (intensity(probe+h*u, base, W)-intensity(probe-h*u, base, W))/(2*h)
    assert abs(fd - gradient(probe, base, W)[j]) < 1e-7
fd = (intensity(probe, moved(h), W)-intensity(probe, moved(-h), W))/(2*h)
assert abs(fd - linear_change(probe, base, line_source, W)) < 1e-7

# Bright and dark features: halving the edge move must quarter the error.
angles = np.deg2rad([0, 45, 90, 135, 180])
for background, sign in ((0*clear, 1), (clear, -1)):
    M0 = background + sign*base
    threshold = intensity(edge, M0, W)
    errors = []
    for d in (2.0, 1.0, 0.5):
        row = []
        for angle in angles:
            r = contour_point(angle, M0, threshold, W)
            n = outward_normal(r, M0, W)
            dI = linear_change(r, M0, sign*d*line_source, W)
            predicted = -dI / (gradient(r, M0, W) @ n)
            actual = displacement(r, n, background+sign*moved(d), threshold, W)
            row.append(abs(predicted-actual))
        errors.append(max(row))
    assert errors[0]/errors[1] > 3.3 and errors[1]/errors[2] > 3.3
    slope_here = gradient(edge, M0, W)[0]
    assert slope_here * sign < 0
    assert displacement(edge, xhat, background+sign*moved(1), threshold, W) > 0

slope = gradient(edge, base, W)[0]
rate = -linear_change(edge, base, line_source, W) / slope
exact = displacement(edge, xhat, moved(edge_move), T, W)

# A fully clear defect is small because its area is small.
defect_results = []
for side in (16.0, 16.0/np.sqrt(2)):
    defect = rectangle(130-side/2, 130+side/2, -side/2, side/2)
    predicted = -linear_change(edge, base, defect, W) / slope
    actual = displacement(edge, xhat, base+defect, T, W)
    defect_results.append((predicted, actual))
assert (abs(np.subtract(*defect_results[0]))
        / abs(np.subtract(*defect_results[1])) > 3.3)

# Second-order coefficient, using differences of the complete image.
h = 0.5
F = lambda s, d: intensity(edge+s*xhat, moved(d), W)
Inn = (F(h, 0)-2*F(0, 0)+F(-h, 0))/h**2
Idd = (F(0, h)-2*F(0, 0)+F(0, -h))/h**2
Ind = (F(h, h)-F(h, -h)-F(-h, h)+F(-h, -h))/(4*h*h)
second = -(Inn*rate**2/2 + Ind*rate + Idd/2)/slope
contour_second = sum(displacement(edge, xhat, moved(d), T, W)
                     for d in (-h, h))/(2*h*h)
assert abs(second-contour_second) < 0.01*abs(second) + 1e-5

# The normal intercept also gives the nearest distance to leading order.
angle = np.pi/4
r45 = contour_point(angle, base, T, W)
n45 = outward_normal(r45, base, W)
s45 = displacement(r45, n45, moved(edge_move), T, W)
nearest = minimize_scalar(
    lambda a: np.linalg.norm(contour_point(a, moved(edge_move), T, W)-r45),
    bounds=(angle-0.2, angle+0.2), method="bounded",
    options={"xatol": 1e-9}).fun
assert abs(nearest-abs(s45)) < 2e-3

# At an intensity peak the displacement follows a square root instead.
peak = intensity(np.zeros(2), base, W)
radii = [brentq(lambda q: intensity(q*xhat, (1+e)*base, W)-peak, 0, 60)
         for e in (1e-4, 4e-4)]
assert abs(radii[1]/radii[0]-2) < 0.02

# Dose response at fixed threshold.
eta = 1e-3
dose_rate = (displacement(edge, xhat, np.sqrt(1+eta)*base, T, W)
             - displacement(edge, xhat, np.sqrt(1-eta)*base, T, W))/(2*eta)
assert abs(dose_rate/(-T/slope)-1) < 1e-3


def recalibrated_shift(matrix, mask=moved):
    threshold = intensity(edge, mask(0), matrix)
    return displacement(edge, xhat, mask(edge_move), threshold, matrix)


def thick_mask(d):
    outer, w = moved(d), layer_width
    inner = rectangle(-half+w, half+d-w, -half+w, half-w)
    return inner + 1j*(outer-inner)


def development_shift(gamma):
    # Lumped development: down at the hole centre, then sideways to the edge.
    def duration(q, M):
        inverse_rate = lambda z: (intensity(z*xhat, M, W)/T)**(-gamma)
        return (resist_thickness*inverse_rate(0)
                + quad(inverse_rate, 0, q, epsabs=0, epsrel=1e-8, limit=100)[0])
    target = duration(half, base)
    M = moved(edge_move)
    return brentq(lambda q: np.log(duration(q, M)/target), 65, 95)-half


assert abs(development_shift(100)-exact) < 0.05
blurred = imaging_matrix(blur=blur_length)
variants = [
    ("vector field in resist", recalibrated_shift(imaging_matrix(vector=True))),
    ("acid blur", recalibrated_shift(blurred)),
    ("defocus", recalibrated_shift(imaging_matrix(defocus=defocus_length))),
    ("mask boundary layer", recalibrated_shift(W, thick_mask)),
    ("finite development contrast", development_shift(contrast)),
    ("finer source sampling", recalibrated_shift(imaging_matrix(n=40)))]

# Absorbed-photon noise after Gaussian blur, averaged through the resist.
photon_J = constants.h*constants.c/(wavelength*1e-9)
blur_I = intensity(edge, base, blurred)
density = dose_mj_cm2*1e-3/1e14/photon_J*absorbed_fraction*blur_I
relative_noise = 1/np.sqrt(density*4*np.pi*blur_length**2)
edge_noise = blur_I*relative_noise/abs(gradient(edge, base, blurred)[0])
cell = 5.0
g = np.arange(-15, 16)*cell
gx, gy = np.meshgrid(g, g)
kernel = np.exp(-(gx**2+gy**2)/(2*blur_length**2))/(2*np.pi*blur_length**2)
rng = np.random.default_rng(4)
counts = rng.poisson(density*cell**2, (4000, kernel.size))
samples = counts @ kernel.ravel()
assert abs(samples.std()/samples.mean()/relative_noise-1) < 0.06

print(f"Wavelength: {wavelength:.0f} nm; numerical aperture: {aperture:.2f}")
print(f"Source fill: {fill:.2f}; pitch: {pitch:.0f} nm; hole: {hole:.0f} nm")
print(f"Mask edge move, wafer scale: {edge_move:.1f} nm")
print(f"Mask edge move, reticle scale: {edge_move*reduction:.1f} nm")
print(f"Peak relative intensity: {peak:.4f}")
print(f"Threshold relative intensity: {T:.4f}")
print(f"Outward intensity derivative at right edge: {slope:.6f} per nm")
dI = edge_move*linear_change(edge, base, line_source, W)
print(f"First-order intensity change at right edge: {dI:.6f}")
print(f"Edge displacement per unit mask-edge move: {rate:.4f}")
print("Contour angle (deg), x (nm), y (nm), predicted s (nm), root s (nm):")
table = []
for angle in angles:
    r = contour_point(angle, base, T, W)
    n = outward_normal(r, base, W)
    p = (-edge_move*linear_change(r, base, line_source, W)
         / (gradient(r, base, W)@n))
    s = displacement(r, n, moved(edge_move), T, W)
    table.append((p, s))
    print(f"  {np.rad2deg(angle):.0f}, {r[0]:.2f}, {r[1]:.2f}, {p:.4f}, {s:.4f}")
print(f"Width change, predicted: {table[0][0]+table[-1][0]:.4f} nm")
print(f"Width change, root-found: {table[0][1]+table[-1][1]:.4f} nm")
print(f"Second-order displacement at right edge: {second*edge_move**2:.4f} nm")
print(f"At 45 deg, normal intercept: {s45:.5f} nm; nearest: {nearest:.5f} nm")
print("Clear defect in every cell, centred at x = 130 nm, y = 0 nm; side 16 nm:")
print(f"  predicted s: {defect_results[0][0]:.4f} nm")
print(f"  root-found s: {defect_results[0][1]:.4f} nm")
print("Peak-threshold radii for amplitude rises 0.0001 and 0.0004:")
print(f"  {radii[0]:.4f} nm and {radii[1]:.4f} nm")
print(f"Edge displacement for 1 percent dose rise: {-0.01*T/slope:.4f} nm")
print(f"Rough inputs: resist index {resist_index:.1f}; blur {blur_length:.0f} nm")
print(f"  defocus {defocus_length:.0f} nm; mask layer {layer_width:.0f} nm wafer scale")
print(f"  resist {resist_thickness:.0f} nm; development contrast {contrast:.0f}")
print("Right-edge displacement with one neglected effect restored:")
for label, value in variants:
    print(f"  {label}: {value:.4f} nm; change {value-exact:+.4f} nm")
print(f"Clear-field dose: {dose_mj_cm2:.0f} mJ/cm2; absorbed: {absorbed_fraction:.2f}")
print(f"Photon energy: {photon_J/constants.e:.3f} eV")
print(f"Absorbed photons at edge: {density:.2f} per nm2")
print(f"Relative photon noise after blur: {100*relative_noise:.3f} percent")
print(f"Photon-noise displacement of one edge point, one sigma: {edge_noise:.4f} nm")
print("every check passed")
```

Running it gives:

```
Wavelength: 193 nm; numerical aperture: 0.75
Source fill: 0.50; pitch: 400 nm; hole: 160 nm
Mask edge move, wafer scale: 2.0 nm
Mask edge move, reticle scale: 8.0 nm
Peak relative intensity: 0.6762
Threshold relative intensity: 0.2865
Outward intensity derivative at right edge: -0.006568 per nm
First-order intensity change at right edge: 0.012611
Edge displacement per unit mask-edge move: 0.9600
Contour angle (deg), x (nm), y (nm), predicted s (nm), root s (nm):
  0, 80.00, 0.00, 1.9200, 1.9126
  45, 56.69, 56.69, 1.4893, 1.4729
  90, 0.00, 80.00, 0.6423, 0.6232
  135, -56.69, 56.69, 0.0751, 0.0637
  180, -80.00, 0.00, -0.0800, -0.0874
Width change, predicted: 1.8400 nm
Width change, root-found: 1.8252 nm
Second-order displacement at right edge: -0.0076 nm
At 45 deg, normal intercept: 1.47291 nm; nearest: 1.47280 nm
Clear defect in every cell, centred at x = 130 nm, y = 0 nm; side 16 nm:
  predicted s: 1.3187 nm
  root-found s: 1.3346 nm
Peak-threshold radii for amplitude rises 0.0001 and 0.0004:
  1.2610 nm and 2.5218 nm
Edge displacement for 1 percent dose rise: 0.4362 nm
Rough inputs: resist index 1.7; blur 15 nm
  defocus 100 nm; mask layer 5 nm wafer scale
  resist 200 nm; development contrast 6
Right-edge displacement with one neglected effect restored:
  vector field in resist: 1.9424 nm; change +0.0298 nm
  acid blur: 1.9512 nm; change +0.0386 nm
  defocus: 1.9425 nm; change +0.0299 nm
  mask boundary layer: 1.9584 nm; change +0.0458 nm
  finite development contrast: 2.0983 nm; change +0.1857 nm
  finer source sampling: 1.9112 nm; change -0.0014 nm
Clear-field dose: 20 mJ/cm2; absorbed: 0.20
Photon energy: 6.424 eV
Absorbed photons at edge: 10.98 per nm2
Relative photon noise after blur: 0.568 percent
Photon-noise displacement of one edge point, one sigma: 0.2629 nm
every check passed
```
